# Thermal stress in a silicon surface during a millisecond anneal: test program

```python
"""Thermal stress in a silicon surface heated by a millisecond pulse.

Result under test: stress = -M * alpha * dT (tension positive), where
M = biaxial modulus, alpha = linear expansion coefficient, dT = surface
temperature minus bulk temperature. Lateral strain is zero and the surface
is traction-free. Finite wafer thickness, orientation, property changes
and slip are then sized. Bending is treated by small-deflection plate theory,
with one assumed shape for its dynamics, so it gives neither the local nor the
mean surface stress of this wafer. SI units are used internally.
Material inputs are rough typical values for silicon.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as electron_charge
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfc, j0, j1, i0, i1

# Inputs
M = 180e9
alpha = 4e-6
dT = 300.0
T_bulk = 1100.0
T_peak = T_bulk + dT
pulse = 1e-3
diffusivity = 1e-5
thickness = 775e-6
radius = 0.150
density = 2330.0
C11, C12, C44 = 166e9, 64e9, 80e9
alpha_hot = 4.4e-6
modulus_loss_per_K = 8e-5
T_room = 300.0
burgers = 0.384e-9
glide_prefactor = 1e4       # m/s at a shear stress of 1 MPa; rough law for undoped
                            # silicon, extrapolated here in temperature and stress.
                            # Heavy n-type doping speeds glide.
glide_energy_eV = 2.2

stress = -M * alpha * dT


def cubic_tensor(c11, c12, c44):
    d = np.eye(3)
    C = c12 * np.einsum("ij,kl->ijkl", d, d)
    C += c44 * (np.einsum("ik,jl->ijkl", d, d)
                + np.einsum("il,jk->ijkl", d, d))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2 * c44
    return C


def constrained_stress(C, thermal_strain):
    """Zero total in-plane strain; zero traction on the z surface."""
    base = -np.einsum("ijkl,kl->ij", C, thermal_strain * np.eye(3))
    responses = []
    for i in range(3):
        strain = np.zeros((3, 3))
        strain[i, 2] += 0.5
        strain[2, i] += 0.5
        responses.append(np.einsum("ijkl,kl->ij", C, strain))
    A = np.array([[r[i, 2] for r in responses] for i in range(3)])
    amplitudes = np.linalg.solve(A, -base[:, 2])
    return base + sum(a * r for a, r in zip(amplitudes, responses))


# Isotropic solid: solve Hooke's law directly and compare with M*alpha*dT
nu = C12 / (C11 + C12)
E_iso = M * (1 - nu)
lame = E_iso * nu / ((1 + nu) * (1 - 2 * nu))
shear = E_iso / (2 * (1 + nu))
iso = constrained_stress(cubic_tensor(lame + 2 * shear, lame, shear),
                         alpha * dT)
assert np.allclose(iso, np.diag([stress, stress, 0]), atol=10.0)

# Cubic solid: two wafer orientations
C_cubic = cubic_tensor(C11, C12, C44)
M001 = C11 + C12 - 2 * C12**2 / C11
M111 = 6 * C44 * (C11 + 2 * C12) / (C11 + 2 * C12 + 4 * C44)
axes = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
C_rot = np.einsum("ai,bj,ck,dl,ijkl->abcd", axes, axes, axes, axes, C_cubic)
for tensor, modulus in ((C_cubic, M001), (C_rot, M111)):
    s = constrained_stress(tensor, alpha * dT)
    target = -modulus * alpha * dT
    assert np.allclose(s, np.diag([target, target, 0]), atol=10.0)

# Other clamping conditions, from the compliance and stiffness matrices
normal_block = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
E100 = 1 / np.linalg.inv(normal_block)[0, 0]
bar_stress = -E100 * alpha * dT
all_axes_stress = -(normal_block @ np.full(3, alpha * dT))[0]
assert np.isclose(all_axes_stress, -(C11 + 2 * C12) * alpha * dT)
assert np.isclose(E100 / (1 - nu), M001)

# Heat equation with constant surface flux, implicit finite differences
length = np.sqrt(diffusivity * pulse)
gradient = dT * np.sqrt(np.pi) / (2 * length)
cells, steps = 775, 2000
dx, dt = thickness / cells, pulse / steps
z = (np.arange(cells) + 0.5) * dx
r = diffusivity * dt / dx**2
bands = np.zeros((3, cells))
bands[0, 1:] = -r
bands[2, :-1] = -r
bands[1] = 1 + 2 * r
bands[1, 0] = bands[1, -1] = 1 + r
rise = np.zeros(cells)
for _ in range(steps):
    rhs = rise.copy()
    rhs[0] += diffusivity * dt * gradient / dx
    rise = solve_banded((1, 1), bands, rhs)
surface_rise = rise[0] + gradient * dx / 2
u = z / (2 * length)
profile = dT * (np.exp(-u**2) - np.sqrt(np.pi) * u * erfc(u))
assert abs(surface_rise - dT) < 0.5
assert np.max(np.abs(rise - profile)) < 0.5

# Wafer relaxation: closed forms against elastic-energy minimisation
mean_rise = dT * np.sqrt(np.pi) / 2 * length / thickness
free_relief = 4 * mean_rise - 4 * dT * (length / thickness)**2
flat_stress = -M * alpha * (dT - mean_rise)
free_stress = -M * alpha * (dT - free_relief)
for degree, formula in ((0, flat_stress), (1, free_stress)):
    fit = np.polyfit(z / thickness, alpha * rise, degree)
    numerical = M * (np.polyval(fit, 0.0) - alpha * surface_rise)
    assert abs(numerical - formula) < 0.5e6

# Time scales of lateral expansion and bending
plate_speed = np.sqrt(M / ((1 + nu) * density))
lateral_time = radius / plate_speed
omega = np.sqrt(8 * M / density) * thickness / radius**2
root = brentq(lambda q: q * (j0(q) / j1(q) + i0(q) / i1(q)) - 2 * (1 - nu),
              2.0, 3.7)
omega_disc = (root**2 * thickness / radius**2
              * np.sqrt(M / (12 * (1 + nu) * density)))
assert 1.0 < omega / omega_disc < 1.3   # trial shape gives an upper bound
phase = omega * pulse
bend_fraction = 1 - np.sin(phase) / phase
bend_relief = free_relief - mean_rise


def thermal_load(s):
    """Equilibrium bending relief in K at the fraction s of the pulse."""
    return 3 * mean_rise * s - 4 * dT * (length / thickness)**2 * s**1.5


driven = quad(lambda s: phase * np.sin(phase * (1 - s)) * thermal_load(s),
              0, 1)[0]
full_fraction = driven / bend_relief
# The linear load omits the shrinking lever arm, an effect below 10 percent
assert abs(full_fraction / bend_fraction - 1) < 0.10
partly_bent_stress = flat_stress + M * alpha * driven

# Slip on the twelve {111}<110> systems under equal biaxial compression
systems = []
unit_stress = -np.diag([1.0, 1.0, 0.0])
for n in ([1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]):
    for b in ([0, 1, 1], [0, 1, -1], [1, 0, 1], [1, 0, -1],
              [1, 1, 0], [1, -1, 0]):
        if np.dot(n, b) == 0:
            nn, bb = np.array(n) / np.sqrt(3), np.array(b) / np.sqrt(2)
            systems.append((bb @ unit_stress @ nn, nn, bb))
assert len(systems) == 12
schmid = max(abs(s[0]) for s in systems)
active = [s for s in systems if abs(s[0]) > 0.99 * schmid]
slip_strain = sum(np.sign(t) * (np.outer(b, n) + np.outer(n, b)) / 2
                  for t, n, b in active) / len(active)
assert np.allclose(slip_strain,
                   np.diag([-schmid / 2, -schmid / 2, schmid]))
shear_stress = schmid * abs(stress)
glide_speed = (glide_prefactor * shear_stress / 1e6
               * np.exp(-glide_energy_eV * electron_charge
                        / (k_boltzmann * T_peak)))
glide_distance = glide_speed * pulse
needed_density = (0.1 * alpha * dT
                  / (schmid / 2 * burgers * glide_distance))

# Hot expansion, with the modulus at the mean of bulk and surface temperature.
# The surface stress itself depends on the modulus at T_peak, which is lower.
T_mid = (T_bulk + T_peak) / 2
modulus_factor = 1 - modulus_loss_per_K * (T_mid - T_room)
hot_stress = stress * alpha_hot / alpha * modulus_factor


def show(label, value, unit, form=".1f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Biaxial modulus M", M / 1e9, "GPa")
show("Expansion coefficient", alpha * 1e6, "1e-6/K")
show("Surface minus bulk temperature", dT, "K")
show("Thermal strain", alpha * dT, "", ".2e")
show("Constrained surface stress", stress / 1e6, "MPa")
show("Elastic constant C11 (rough)", C11 / 1e9, "GPa")
show("Elastic constant C12 (rough)", C12 / 1e9, "GPa")
show("Elastic constant C44 (rough)", C44 / 1e9, "GPa")
show("Poisson ratio along cube axes", nu, "", ".3f")
show("Young modulus along cube axis", E100 / 1e9, "GPa")
show("Biaxial modulus, (001) wafer", M001 / 1e9, "GPa")
show("Biaxial modulus, (111) wafer", M111 / 1e9, "GPa")
show("Stress, (111) wafer", -M111 * alpha * dT / 1e6, "MPa")
show("Stress, bar clamped on one axis", bar_stress / 1e6, "MPa")
show("Stress, clamped on all axes", all_axes_stress / 1e6, "MPa")
show("Bulk temperature", T_bulk, "K")
show("Peak surface temperature", T_peak, "K")
show("Pulse time", pulse * 1e3, "ms")
show("Thermal diffusivity (rough)", diffusivity * 1e4, "cm2/s", ".2f")
show("Wafer thickness", thickness * 1e6, "um")
show("Wafer radius", radius * 1e3, "mm")
show("Mass density", density, "kg/m3")
show("Diffusion length sqrt(Dt)", length * 1e6, "um")
show("Surface rise from heat equation", surface_rise, "K", ".2f")
show("Mean temperature rise", mean_rise, "K")
show("Surface stress, flat free wafer", flat_stress / 1e6, "MPa")
show("Small-deflection relief, complete bending", free_relief, "K")
show("Small-deflection stress, complete bending", free_stress / 1e6, "MPa")
show("Lateral sound travel time, cube axis", lateral_time * 1e6, "us")
show("Bending angular frequency", omega, "rad/s")
show("Bending period, energy estimate", 2e3 * np.pi / omega, "ms", ".2f")
show("Bending period, isotropic free disc", 2e3 * np.pi / omega_disc, "ms", ".2f")
show("One-shape bending fraction, linear load", bend_fraction, "", ".3f")
show("One-shape bending fraction, full load", full_fraction, "", ".3f")
show("Model stress, one assumed bending shape", partly_bent_stress / 1e6, "MPa")
show("Hot expansion (rough)", alpha_hot * 1e6, "1e-6/K")
show("Modulus loss (rough)", modulus_loss_per_K * 1e6, "1e-6/K")
show("Mid-temperature modulus / room modulus", modulus_factor, "", ".3f")
show("Stress, hot expansion and mid-temperature modulus", hot_stress / 1e6, "MPa")
show("Largest Schmid factor", schmid, "", ".3f")
show("Number of loaded slip systems", len(active), "", "d")
show("Resolved shear stress", shear_stress / 1e6, "MPa")
show("Burgers vector length", burgers * 1e9, "nm", ".3f")
show("Glide prefactor at 1 MPa (rough)", glide_prefactor, "m/s", ".1e")
show("Glide activation energy (rough)", glide_energy_eV, "eV", ".2f")
show("Dislocation speed at peak", glide_speed * 1e3, "mm/s")
show("Glide distance in pulse, upper bound for undoped law", glide_distance * 1e6, "um")
show("Mobile density for 10% relief, lower bound for undoped law", needed_density / 1e4, "cm^-2", ".1e")
print("every check passed")
```

Printed output:

```
Biaxial modulus M: 180.0 GPa
Expansion coefficient: 4.0 1e-6/K
Surface minus bulk temperature: 300.0 K
Thermal strain: 1.20e-03
Constrained surface stress: -216.0 MPa
Elastic constant C11 (rough): 166.0 GPa
Elastic constant C12 (rough): 64.0 GPa
Elastic constant C44 (rough): 80.0 GPa
Poisson ratio along cube axes: 0.278
Young modulus along cube axis: 130.4 GPa
Biaxial modulus, (001) wafer: 180.7 GPa
Biaxial modulus, (111) wafer: 229.8 GPa
Stress, (111) wafer: -275.8 MPa
Stress, bar clamped on one axis: -156.5 MPa
Stress, clamped on all axes: -352.8 MPa
Bulk temperature: 1100.0 K
Peak surface temperature: 1400.0 K
Pulse time: 1.0 ms
Thermal diffusivity (rough): 0.10 cm2/s
Wafer thickness: 775.0 um
Wafer radius: 150.0 mm
Mass density: 2330.0 kg/m3
Diffusion length sqrt(Dt): 100.0 um
Surface rise from heat equation: 299.98 K
Mean temperature rise: 34.3 K
Surface stress, flat free wafer: -191.3 MPa
Small-deflection relief, complete bending: 117.2 K
Small-deflection stress, complete bending: -131.6 MPa
Lateral sound travel time, cube axis: 19.3 us
Bending angular frequency: 856.3 rad/s
Bending period, energy estimate: 7.34 ms
Bending period, isotropic free disc: 9.08 ms
One-shape bending fraction, linear load: 0.118
One-shape bending fraction, full load: 0.127
Model stress, one assumed bending shape: -183.7 MPa
Hot expansion (rough): 4.4 1e-6/K
Modulus loss (rough): 80.0 1e-6/K
Mid-temperature modulus / room modulus: 0.924
Stress, hot expansion and mid-temperature modulus: -219.5 MPa
Largest Schmid factor: 0.408
Number of loaded slip systems: 8
Resolved shear stress: 88.2 MPa
Burgers vector length: 0.384 nm
Glide prefactor at 1 MPa (rough): 1.0e+04 m/s
Glide activation energy (rough): 2.20 eV
Dislocation speed at peak: 10.6 mm/s
Glide distance in pulse, upper bound for undoped law: 10.6 um
Mobile density for 10% relief, lower bound for undoped law: 1.4e+07 cm^-2
every check passed
```
